\section*{Field gradient at a curved equipotential junction and its edge termination, part 2}

In a reverse-biased p$^+$n diode, the electric field at a curved junction changes along the normal because of both the local charge and the curvature. The task is to find what this implies for the voltage and for the edges of a real device.

The unit normal $\mathbf n$ points from the p$^+$ region into the n-type drift region. The field component along it is $E_n$, and $F=|\mathbf E|=-E_n$ under reverse bias. The principal curvatures $\kappa_1,\kappa_2$ are positive for a convex p$^+$ region: a sphere of radius $R$ has $1/R$ twice, a circular cylinder $1/R$ and $0$. The donor and acceptor densities are $N_D$ and $N_A$, $q$ is the elementary charge, $\rho$ the charge density and $\varepsilon$ the permittivity. In the depleted drift region $\rho=qN_D$, and $g=qN_D/\varepsilon$.

For uniform, isotropic permittivity, the law on the drift side of an equipotential junction is
\begin{equation}
\frac{\partial E_n}{\partial n}=g-(\kappa_1+\kappa_2)E_n=g+(\kappa_1+\kappa_2)F .
\label{eq:recall}
\end{equation}
It holds equally at any other smooth equipotential in the depleted drift region, with the normal, field and curvatures taken there.

The junction is an equipotential in the limit $N_A\gg N_D$. If its potential $\phi_S(u,v)$ varies along it, with $u$ and $v$ measured along the principal directions at the point considered, then
\begin{equation}
\frac{\partial E_n}{\partial n}=\frac{\rho}{\varepsilon}-(\kappa_1+\kappa_2)E_n+\frac{\partial^2\phi_S}{\partial u^2}+\frac{\partial^2\phi_S}{\partial v^2}.
\label{eq:nonequi}
\end{equation}

In a uniaxial crystal the permittivity is $\varepsilon_\parallel$ along the $c$ axis and $\varepsilon_\perp$ across it. For a vertical $c$ axis, a horizontal junction normal, and curvatures $\kappa_h$ and $\kappa_v$ along horizontal and vertical principal directions,
\begin{equation}
\frac{\partial E_n}{\partial n}=\frac{\rho}{\varepsilon_\perp}-\left(\kappa_h+\frac{\varepsilon_\parallel}{\varepsilon_\perp}\kappa_v\right)E_n .
\label{eq:aniso}
\end{equation}

\subsection{From the local law to a voltage}

If the equipotentials are concentric, \eqref{eq:recall} applies to each of them and can be integrated. Let $r$ be the distance from the common centre or axis, and let $m=0,1,2$ denote plane, cylinder and sphere. The curvature sum is $m/r$. For the plane, $r$ is a coordinate with an arbitrary origin. Since $dE_n/dr=-dF/dr$,
\begin{equation}
\frac{dF}{dr}+\frac mrF=-g .
\label{eq:ode}
\end{equation}
Multiplication by $r^m$ makes the left side a total derivative, because $d(r^mF)/dr=r^m\,dF/dr+mr^{m-1}F$. Integration from the junction at $r_j$, where $F=F_j$, gives
\begin{equation}
r^mF(r)=r_j^mF_j-\frac{g}{m+1}\left(r^{m+1}-r_j^{m+1}\right).
\label{eq:profile}
\end{equation}

In the depletion approximation the charge density is $qN_D$ up to a sharp edge $r_d$ and zero beyond it, and the field vanishes at $r_d$. Setting $F(r_d)=0$ in \eqref{eq:profile} yields
\begin{equation}
r_d^{m+1}=r_j^{m+1}+(m+1)\,r_j^m\,W_0,\qquad W_0=\frac{F_j}{g}.
\label{eq:edge}
\end{equation}
For $m=0$ this says $r_d-r_j=W_0$, so $W_0$ is the depletion width of a plane junction with the same junction field.

The voltage across the depleted drift region is $V=\int_{r_j}^{r_d}F\,dr$. For the plane, $F$ falls linearly from $F_j$ to zero over $W_0$, and
\begin{equation}
V_0=\frac{F_jW_0}{2}=\frac{F_j^2}{2g}.
\label{eq:vplane}
\end{equation}
For the cylinder, \eqref{eq:edge} lets one write \eqref{eq:profile} as $F=\tfrac g2(r_d^2/r-r)$. For the sphere it becomes $F=\tfrac g3(r_d^3/r^2-r)$. Term-by-term integration gives
\begin{align}
V_1&=\frac g2\left[r_d^2\ln\frac{r_d}{r_j}-\frac{r_d^2-r_j^2}{2}\right],
\label{eq:vcyl}\\
V_2&=\frac g3\left[r_d^3\left(\frac1{r_j}-\frac1{r_d}\right)-\frac{r_d^2-r_j^2}{2}\right].
\label{eq:vsph}
\end{align}
These voltages include the built-in potential.

For a large radius the cylinder must approach the plane. Indeed, \eqref{eq:edge} with $m=1$ gives $r_d=r_j\sqrt{1+2W_0/r_j}\simeq r_j+W_0-W_0^2/(2r_j)$ when $r_j\gg W_0$. The curvature and charge terms in \eqref{eq:recall} are equal at the junction when $mF_j/r_j=g$, that is, when $r_j=mW_0$. At a cylindrical junction the curvature term is therefore the larger of the two if the radius is smaller than the plane depletion width $W_0$. This compares slopes at the junction only. Farther out the curvature term weakens, and the charge may still account for most of the total fall in field.

\subsection{Numbers for a silicon carbide edge}

Take a 4H-SiC diode with $N_D=10^{16}\ \mathrm{cm^{-3}}$, relative permittivity $9.7$, junction radius $r_j=1\ \mu\mathrm m$ and junction field $F_j=2.00$ MV/cm. The drift layer is assumed thicker than the depletion region. The charge term is
\begin{equation}
g=\frac{(1.602\times10^{-19}\ \mathrm C)(10^{16}\ \mathrm{cm^{-3}})}{9.7\times8.854\times10^{-14}\ \mathrm{F/cm}}
=0.1865\ \frac{\mathrm{MV/cm}}{\mu\mathrm m}.
\label{eq:gnumber}
\end{equation}
At a straight edge $\kappa_1+\kappa_2=1\ \mu\mathrm m^{-1}$, and \eqref{eq:recall} gives
\begin{equation}
\frac{\partial E_n}{\partial n}=0.1865+1\times2.00=2.19\ \frac{\mathrm{MV/cm}}{\mu\mathrm m}.
\label{eq:cylgrad}
\end{equation}
The positive sign means that $E_n$ rises from $-2.00$ MV/cm toward zero. The charge supplies about 9\% of the gradient. At a spherical corner of the same radius and field the gradient is $0.1865+4.00=4.19$ in the same unit.

The gradient is a slope at the junction. A linear extrapolation over $0.1\ \mu\mathrm m$ gives $F=1.78$ MV/cm for the cylinder, while \eqref{eq:profile} gives $1.80$ MV/cm. The difference grows with distance because the curvature term is $F/r$, and both the field $F$ and the curvature $1/r$ of successive equipotentials fall.

The plane depletion width is $W_0=2.00/0.1865=10.72\ \mu\mathrm m$. For the cylinder, with lengths in $\mu$m, \eqref{eq:edge} gives $r_d^2=1+2\times10.72=22.44$, so $r_d=4.74$. With $g=18.65\ \mathrm{V}/\mu\mathrm m^2$, \eqref{eq:vcyl} becomes
\begin{equation}
V_1=9.33\left[22.44\ln4.74-10.72\right]\ \mathrm V\simeq226\ \mathrm V .
\label{eq:v1number}
\end{equation}
For the sphere $r_d^3=1+3\times10.72=33.16$ and $r_d=3.21$. The results at equal junction field are:
\begin{center}
\begin{tabular}{lccc}
 & plane & cylinder & sphere\\
depletion width ($\mu$m) & 10.7 & 3.74 & 2.21\\
voltage (V) & 1072 & 226 & 113
\end{tabular}
\end{center}
In this table a steeper gradient at the junction goes with a shorter depletion region and a smaller voltage. The initial slope alone does not fix the voltage, because the later fall of the field also depends on the shape. Conversely, at a fixed 226 V the plane field from \eqref{eq:vplane} is $\sqrt{2gV}=0.917$ MV/cm, less than half the cylindrical value.

\subsection{Corners in the mask}

Suppose that the junction edge is a quarter circle of radius $r_j$ in vertical section, centred on the mask edge, and that the mask edge itself bends with radius $R_c=50\ \mu\mathrm m$. Where the junction meets the top surface its normal is horizontal. One principal curvature is $1/r_j$, from the vertical section. The horizontal section is a circle of radius $R_c+r_j$ for a convex p$^+$ corner, so
\begin{equation}
\kappa_2=\frac1{R_c+r_j}=\frac1{51\ \mu\mathrm m}=0.0196\ \mu\mathrm m^{-1}.
\label{eq:corner}
\end{equation}
If the p$^+$ region instead surrounds a round hole of mask radius $R_c$, the junction lies at radius $R_c-r_j$ and its normal points toward the centre. The curvature is then $-1/(49\ \mu\mathrm m)=-0.0204\ \mu\mathrm m^{-1}$.

At the same 2.00 MV/cm the gradients are 2.23 MV/cm per $\mu$m for the corner and 2.15 for the hole. Both lie within 2\% of the straight edge. This comparison holds the field fixed. It does not say how the field itself changes around the corner at fixed voltage. For $R_c\to0$ the convex corner becomes the sphere, and for $R_c\to\infty$ the straight edge.

\subsection{The flat junction beside the edge}

A planar diode does not have a complete cylinder at its edge. It has a quarter cylinder joined to a flat junction. The curvature jumps at the join, so \eqref{eq:recall} is to be used on either side of that line and not on it.

The effect of the flat part was computed in two dimensions by a finite-volume solution of Gauss's law in the depletion approximation. The junction was held at zero potential and the neutral drift region at 225.6 V. The flat part was 15 $\mu$m long, and no field crossed the top surface. The depletion edge was found as part of the solution. With 24 cells along the quarter circle and 120 along the normal, the peak field is 1.954 MV/cm. With half as many cells in each direction it is 1.953 MV/cm.

The peak falls in the last cell of the arc, next to the top surface. It is 2.3\% below the 2.00 MV/cm of the concentric cylinder at the same voltage. The local law then gives a gradient of $0.19+1.95=2.14$ MV/cm per $\mu$m there. For these dimensions and this voltage the concentric model is a fair estimate of the peak. The gap grows with voltage, to about 5\% at 585 V, and avalanche is exponentially sensitive to it, so the concentric breakdown voltage below is a low estimate for this edge.

\subsection{Equal peak field is not equal breakdown}

Avalanche depends on the distance over which the field is high. As a rough model, let electrons and holes share one ionization coefficient,
\begin{equation}
\alpha(F)=a\,e^{-b/F},\qquad a=3\times10^6\ \mathrm{cm^{-1}},\quad b=17\ \mathrm{MV/cm}.
\label{eq:alpha}
\end{equation}
The electron and hole of a pair together cross the whole depletion region, wherever the pair is created. They produce on average $I=\int\alpha\,dr$ new pairs, and the avalanche sustains itself at $I=1$.

For a given $F_j$, the gradient at the junction largely sets $I$. Near the junction $\ln\alpha$ falls at the rate $(b/F_j^2)\,|dF/dn|$. If $\alpha$ is approximated by an exponential with this initial rate,
\begin{equation}
I\simeq\alpha(F_j)\,\frac{F_j^2}{b\,|dF/dn|}.
\label{eq:iestimate}
\end{equation}
At 2.00 MV/cm, $\alpha=3\times10^6e^{-8.5}=610\ \mathrm{cm^{-1}}$, or $0.061\ \mu\mathrm m^{-1}$. The decay lengths are $4/(17\times0.1865)=1.26\ \mu\mathrm m$ for the plane and $4/(17\times2.187)=0.108\ \mu\mathrm m$ for the cylinder. Thus $I\simeq0.077$ and $0.0066$. Numerical integration over the profile \eqref{eq:profile} gives 0.063 and 0.0064. All are far below one, so the example is not at breakdown.

Raising $F_j$ until the numerical integral reaches one gives:
\begin{center}
\begin{tabular}{lccc}
 & plane & cylinder & sphere\\
junction field (MV/cm) & 2.7 & 4.1 & 4.7\\
voltage (V) & 1960 & 585 & 314
\end{tabular}
\end{center}
The curved junctions tolerate a higher peak field because it is confined to a shorter distance. This does not make up for their smaller field integral: in this model the cylinder breaks down at about 0.30 of the plane voltage. These values inherit the roughness of \eqref{eq:alpha} and are not design values for 4H-SiC. There electrons and holes ionize at different rates, and the rates depend on the direction of the field relative to the $c$ axis. At a side wall, where the field is horizontal, breakdown can occur at a markedly lower field and voltage than the table suggests. A single critical field for all three shapes would be inconsistent with this model.

\subsection{Size of the remaining neglected effects}

\emph{Finite p$^+$ doping.} For $N_A=10^{19}\ \mathrm{cm^{-3}}$, treated as locally plane, the p$^+$ side is depleted to a depth $\varepsilon F_j/(qN_A)=10.7$ nm. It supports $2.00\ \mathrm{MV/cm}\times10.7\ \mathrm{nm}/2=1.07$ V. Under the flat junction at the same total voltage the drop is multiplied by $(0.917/2.00)^2=0.21$, which makes it 0.23 V. The difference, spread over the arc length $\pi r_j/2=1.57\ \mu\mathrm m$, would be a mean tangential field of 0.0054 MV/cm. This is an upper estimate, because the field at the join is still about 1.4 MV/cm and reaches the flat value only farther along the flat part. If this field changes over a similar length, the extra terms in \eqref{eq:nonequi} are of order $0.0054/1.57=0.003$ MV/cm per $\mu$m, which is negligible beside 2.19. This estimate applies near the field peak. Close to the join with the flat junction the field varies faster, and the extra terms are larger: of order 0.02 MV/cm per $\mu$m at $0.15\ \mu$m from the join, about a tenth of the charge term.

\emph{Anisotropy.} If the relative permittivities are taken, for illustration, as 9.7 across and 10.0 along a vertical $c$ axis, \eqref{eq:aniso} with $\kappa_v=1/r_j$ adds $(10.0/9.7-1)\times2.00=0.062$ MV/cm per $\mu$m at the side wall. This is 3\% of the gradient but one third of the charge term. The values usually quoted for 4H-SiC, 9.76 and 10.32, nearly double the shift, to 0.115 MV/cm per $\mu$m.

\emph{Tunnelling.} For a triangular barrier of height $E_g=3.2$ eV and a rough tunnelling mass $m_t$ of 0.3 electron masses, the WKB exponent is
\begin{equation}
\frac{4\sqrt{2m_t}\,E_g^{3/2}}{3q\hbar F_j}\simeq107 .
\label{eq:wkb}
\end{equation}
A two-band barrier with the same mass lowers the exponent to about 63. Either factor makes band-to-band tunnelling through a perfect crystal negligible at 2.00 MV/cm. The exponent scales as $1/F_j$, and at 4.7 MV/cm it is only 45 or 27, so tunnelling leakage cannot be dismissed on this estimate at the breakdown fields of the curved junctions. The estimate does not cover tunnelling through defects.

\emph{Temperature and current.} At 450 K the Debye length $\sqrt{\varepsilon k_BT/(q^2N_D)}$ is 46 nm. The depletion edge is blurred over a few such lengths, which is a few per cent of the cylindrical depletion width. Carriers moving at a rough $2\times10^7$ cm/s change the charge density by at most 1\% when the current density is $0.01\,qN_D\times2\times10^7\ \mathrm{cm/s}=320\ \mathrm{A/cm^2}$. Leakage far below this leaves $\rho$ nearly unchanged, but a developed avalanche need not.

\subsection{Relation to real devices}

A smaller edge radius gives a larger curvature term: at a fixed field, halving $r_j$ doubles it. In the quarter-circle model this radius equals the junction depth. Dopants diffuse very little in silicon carbide, so an implanted edge need not be a quarter circle, and its radius can be smaller than its depth. The drift layer has so far been taken as thicker than the depletion region. If it were only 10 $\mu$m thick, the plane depletion region would reach the substrate before breakdown. At the same 2.70 MV/cm the field at the far side would be $2.70-1.87=0.83$ MV/cm, and the voltage about 1770 V instead of 1960 V. Real edges also break the assumption of a field-free top surface. A rough oxide charge of $10^{12}\ \mathrm{cm^{-2}}$, with all its flux entering the semiconductor, produces a normal field of 0.19 MV/cm, 9\% of $F_j$. It equals the donor charge in a layer 1 $\mu$m thick, so it can shift the depletion edge near the surface appreciably. Guard rings and junction extensions add further charge and potentials outside the main junction. The concentric voltages \eqref{eq:vcyl} and \eqref{eq:vsph} then no longer apply, whereas \eqref{eq:recall} still holds at each smooth equipotential with the local charge, field and curvatures, provided that the permittivity can be treated as uniform and isotropic. In 4H-SiC the anisotropy changes the curvature term by up to about 6\% and makes the permittivity in the charge term depend on the direction of the normal. Where the normal is oblique to the $c$ axis, it also adds a small term from the variation of $E_n$ along the junction.
